# Pinned manifolds and the Bragg glass: the one-loop functional renormalisation group

## 1. Model and premises

An elastic manifold is a medium with $D$ internal coordinates $x$ and a displacement $u(x)$. For a domain wall in a memory film, $u$ is the position of the wall along its normal. For a charge-density wave, a periodic modulation of the electron density, $u$ is the local phase of the modulation. We take the energy

$$H[u]=\int d^Dx\left[\frac c2(\nabla u)^2+V\big(x,u(x)\big)\right],\tag{1}$$

where $c>0$ is the stiffness and $V$ is the potential of quenched defects, that is, defects frozen in place. An overline denotes the average over defect configurations. The aim is the large-distance form of the mean-square relative displacement

$$B(x)=\overline{[u(x)-u(0)]^2}.$$

A growth law $B\propto|x|^{2\zeta}$ defines the roughness exponent $\zeta$. The derivation rests on four premises.

1. The field $u$ is a single-valued real scalar, so there are no overhangs or dislocations. Its wave numbers lie below a cutoff $\Lambda$.
2. The temperature is zero and the system is in equilibrium, so $u$ minimises $H$.
3. The potential is Gaussian, with zero mean and the covariance (2) below. The function $R$ is even and, before coarse graining, smooth.
4. The parameter $\varepsilon=4-D$ is small and positive. The coarse-grained disorder is described by its local covariance, computed to second order in $R$ for a uniform background displacement. This defines the one-loop approximation.

$$\overline{V(x,u)V(x',u')}=\delta^D(x-x')\,R(u-u').\tag{2}$$

A prime on a function denotes a derivative with respect to its displacement argument. The pinning force is $f=-V'$. Differentiating (2) once with respect to $u$ and once with respect to $u'$ shows that the force has a covariance of the same form, with $R$ replaced by the force correlator

$$\Delta(u)=-R''(u).$$

We distinguish three classes of disorder.

- **Random bond:** $R$ is positive and decays faster than any power of $u$.
- **Random field:** $\Delta$ decays faster than any power and has a positive integral. Then $R$ behaves as a multiple of $-|u|$ at large $|u|$.
- **Periodic:** $R(u+a)=R(u)$, with smallest period $a$.

For isotropic integrands we write $\int d^Dq/(2\pi)^D=K_D\int q^{D-1}dq$. Here $K_D$ is the area of the unit sphere in $D$ dimensions divided by $(2\pi)^D$, so $K_3=1/(2\pi^2)$.

## 2. Lowest order: the Larkin model

Suppose first that the displacement is so small that the force may be evaluated at $u=0$. Minimising (1) gives $-c\nabla^2u=f$, or $u_q=f_q/(cq^2)$ in Fourier space. Define the displacement spectrum $G$ by $\overline{u_qu_{q'}}=(2\pi)^D\delta^D(q+q')\,G(q)$. The force is white noise in $x$ with strength $\Delta(0)$, so

$$G(q)=\frac{\Delta(0)}{c^2q^4}.\tag{3}$$

For any spectrum, expanding the square in the definition of $B$ gives

$$B(x)=2\int\frac{d^Dq}{(2\pi)^D}\,G(q)\,(1-\cos q\cdot x).\tag{4}$$

With (3) and $2<D<4$, this integral converges at both ends. For $|x|\gg1/\Lambda$ we can remove the cutoff, and scaling $q$ by $1/|x|$ yields $B\propto|x|^{\varepsilon}$, or $\zeta=\varepsilon/2$. In three dimensions the angular average of the cosine is $\sin y/y$ with $y=q|x|$, and

$$B(x)=\frac{\Delta(0)|x|}{\pi^2c^2}\int_0^\infty\frac{y-\sin y}{y^3}\,dy=\frac{\Delta(0)\,|x|}{4\pi c^2}.\tag{5}$$

This grows without bound. However weak the disorder, the displacement therefore exceeds, at some distance, the range over which $\Delta(u)$ varies, and the force can no longer be evaluated at $u=0$. To go further we follow the whole function $R(u)$ as short wavelengths are removed. This is the functional renormalisation group.

## 3. The flow equation

### The stiffness does not change

Impose a uniform tilt $\theta$ by writing $u=\theta\cdot x+w(x)$, with $w$ obeying periodic boundary conditions in a volume $\Omega$. The elastic energy is that of $w$ plus $c\theta^2\Omega/2$. The covariance (2) connects equal positions $x$, where the shift $\theta\cdot x$ cancels in $u-u'$. Hence $V(x,\theta\cdot x+w)$ has the same statistics as $V(x,w)$. The tilt raises the mean minimum energy by $c\theta^2\Omega/2$, so the large-scale stiffness equals $c$.

### Removing one shell of wave numbers

Let the running cutoff be $\Lambda_l=\Lambda e^{-l}$, and let $R_l$ be the correlator at that stage. Split the field into a slow part $u$, uniform by premise 4, and a fast part $w$ with wave numbers in the shell $\Lambda_le^{-dl}<q<\Lambda_l$. At zero temperature, removing $w$ means minimising over it:

$$E(u)=\min_w\int d^Dx\left[\frac c2(\nabla w)^2+V+V'w+\frac12V''w^2+\dots\right].$$

Here $V$ and its derivatives are evaluated at $(x,u)$. To first order in $V$ the minimiser is

$$w(x)=-\int d^Dy\,g(x-y)V'(y,u),\qquad g(x)=\int_{\rm shell}\frac{d^Dq}{(2\pi)^D}\frac{e^{iq\cdot x}}{cq^2}.$$

The sum of the gradient term and the linear term is stationary at this $w$, so a second-order correction to $w$ changes the energy at fourth order. Through third order, $E=E_1+E_2+E_3$ with

$$E_1=\int d^Dx\,V(x,u),$$

$$E_2=-\frac12\int d^Dx\,d^Dy\,V'(x,u)\,g(x-y)\,V'(y,u),$$

$$E_3=\frac12\int d^Dx\,V''(x,u)\left[\int d^Dy\,g(x-y)V'(y,u)\right]^2.$$

We need two properties of $g$. The shell excludes $q=0$, so $\int g\,d^Dx=0$. Parseval's theorem gives

$$J\equiv\int g^2\,d^Dx=\int_{\rm shell}\frac{d^Dq}{(2\pi)^D}\frac1{c^2q^4}=\frac{K_D\Lambda_l^{-\varepsilon}}{c^2}\,dl.\tag{6}$$

### The new covariance

The coarse-grained correlator is defined by equating the covariance of $E(u)$ and $E(u')$ to $\Omega R_{l+dl}(u-u')$. By Wick's theorem, the average of a product of zero-mean Gaussian variables is the sum over all ways of pairing them. From (2), with the delta function left implicit, the pair $V'(u)V'(u')$ gives $-R''(u-u')$ and the pair $V''(u)V(u')$ gives $R''(u-u')$. Through order $R^2$ there are four contributions.

- $E_1$ with $E_1$ gives $\Omega R(u-u')$.
- $E_1$ with $E_2$ contains three Gaussian factors and averages to zero.
- $E_2$ with $E_2$ has the prefactor $1/4$ and two pairings that link the two energies. It gives $\tfrac12\Omega J\,R''(u-u')^2$.
- $E_1$ with $E_3$ vanishes when the $V$ of $E_1$ is paired with a $V'$, because a factor $\int g\,d^Dx$ remains. Pairing $V$ with $V''$, and the two factors $V'$ with each other at equal displacement, gives $-\tfrac12\Omega J\,R''(u-u')R''(0)$. The term $E_3$ with $E_1$ doubles this.

Adding the contributions and using (6),

$$\partial_lR_l=\frac{K_D\Lambda_l^{-\varepsilon}}{c^2}\left[\frac12R_l''(u)^2-R_l''(u)R_l''(0)\right].\tag{7}$$

### Rescaling

To compare different scales, measure displacements in a unit that grows as $e^{\zeta l}$, with $\zeta$ still to be determined, and absorb the prefactor of (7):

$$\tilde R(u)=\frac{K_D\Lambda_l^{-\varepsilon}}{c^2}\,e^{-4\zeta l}\,R_l\big(ue^{\zeta l}\big).\tag{8}$$

Differentiating the prefactor with respect to $l$ gives $(\varepsilon-4\zeta)\tilde R$. Differentiating the argument gives $\zeta u\tilde R'$. Each second derivative with respect to $u$ brings a factor $e^{2\zeta l}$, so the quadratic terms keep their form with coefficient one. The result is the **one-loop flow equation**

$$\boxed{\partial_l\tilde R=(\varepsilon-4\zeta)\tilde R+\zeta u\tilde R'+\frac12\tilde R''^2-\tilde R''\,\tilde R''(0)}\tag{9}$$

Put $\tilde\Delta=-\tilde R''$. The quadratic terms equal $\tfrac12[\tilde\Delta-\tilde\Delta(0)]^2$ up to a constant, and $(u\tilde R')''=2\tilde R''+u\tilde R'''$. Two derivatives of (9) therefore give

$$\partial_l\tilde\Delta=(\varepsilon-2\zeta)\tilde\Delta+\zeta u\tilde\Delta'-\frac12\Big\{\big[\tilde\Delta-\tilde\Delta(0)\big]^2\Big\}''.\tag{10}$$

### From the flow to the displacement

A mode of wave number $q$ is removed when $\Lambda_l=q$. To leading order it responds to the force at that stage, so its spectrum is (3) with $\Delta(0)$ replaced by $-R_l''(0)$. Using (8),

$$G(q)=\frac{\tilde\Delta(0)}{K_D\,q^D}\left(\frac\Lambda q\right)^{2\zeta},\qquad l=\ln\frac\Lambda q.\tag{11}$$

A fixed point is a correlator that does not change with $l$. There $\tilde\Delta(0)$ is constant, and for $0<\zeta<1$ equation (4) gives $B\propto|x|^{2\zeta}$. If the flow reaches such a fixed point, its $\zeta$ is the roughness exponent. For each of the three classes of disorder, we take as a premise that the flow reaches a fixed point belonging to that class.

## 4. The cusp at the Larkin scale

While the correlator is smooth, write $\tilde\Delta=\tilde\Delta(0)-\sigma u^2/2+\dots$, with curvature $\sigma=\tilde R''''(0)$. Initially $\sigma$ is positive, since $R''''(0)$ is the noise strength of $V''$. The last term of (10) becomes $-\tfrac12(\sigma^2u^4/4)''=-\tfrac32\sigma^2u^2$. Comparing the coefficients of $u^0$ and $u^2$,

$$\partial_l\tilde\Delta(0)=(\varepsilon-2\zeta)\tilde\Delta(0),\qquad\partial_l\sigma=\varepsilon\sigma+3\sigma^2.\tag{12}$$

The first equation is pure rescaling, and inserting its solution in (11) returns the Larkin spectrum (3). The second does not contain $\zeta$ and has a positive right side, so no smooth fixed point with $\sigma>0$ exists.

In terms of $1/\sigma$ the second equation is linear: $\partial_l(1/\sigma)=-\varepsilon/\sigma-3$. Its solution is

$$\sigma(l)=\frac{\sigma_0e^{\varepsilon l}}{1-(3\sigma_0/\varepsilon)(e^{\varepsilon l}-1)},\qquad\sigma_0=\frac{K_D\Lambda^{-\varepsilon}R''''(0)}{c^2}.$$

The curvature diverges at the finite value $l_c$ given by $e^{\varepsilon l_c}=1+\varepsilon/(3\sigma_0)$. We define the **Larkin length** as $L_c=e^{l_c}/\Lambda$, so that

$$L_c^{\,\varepsilon}=\Lambda^{-\varepsilon}+\frac{\varepsilon c^2}{3K_DR''''(0)}.\tag{13}$$

Continuing past $l_c$ needs a further premise: equations (9) and (10) hold for $u\ne0$, and $\tilde\Delta$ is continuous at the origin and has an expansion in powers of $|u|$,

$$\tilde\Delta(u)=\tilde\Delta(0)-s|u|+\dots$$

A nonzero $s$ is a **cusp**. The last term of (10) is now $-\tfrac12(s^2u^2)''=-s^2$ as $u\to0^+$, and

$$\partial_l\tilde\Delta(0)=(\varepsilon-2\zeta)\tilde\Delta(0)-s^2.\tag{14}$$

At a fixed point $s^2=(\varepsilon-2\zeta)\tilde\Delta(0)$. Every fixed point with $\tilde\Delta(0)>0$ and an exponent below the Larkin value $\varepsilon/2$ therefore has a cusp. Since the correlator is even, we now work at $u>0$, and we abbreviate the fixed-point value $\tilde\Delta(0)$ as $\Delta_0$.

## 5. Random-field disorder

Integrate (10) from $0$ to $\infty$. Integration by parts turns $\zeta u\tilde\Delta'$ into $-\zeta\tilde\Delta$. The last term yields the boundary values of $[\tilde\Delta-\tilde\Delta(0)]\tilde\Delta'$. These vanish at the origin through the first factor and at infinity through the second. Hence

$$\partial_l\int_0^\infty\tilde\Delta\,du=(\varepsilon-3\zeta)\int_0^\infty\tilde\Delta\,du.$$

The integral is positive for this class, so a fixed point requires

$$\boxed{\zeta_{\rm RF}=\varepsilon/3}$$

To find the fixed function, insert this exponent in (10). The two linear terms combine into $(\varepsilon/3)(u\tilde\Delta)'$, and one integration from the origin gives

$$\frac\varepsilon3\,u\tilde\Delta=(\tilde\Delta-\Delta_0)\tilde\Delta'.$$

With $y=\tilde\Delta/\Delta_0$ and $z=u\sqrt{\varepsilon/(3\Delta_0)}$, this reads $z\,dz=(1-1/y)\,dy$. Integrating from $y=1$ at $z=0$,

$$y-1-\ln y=\frac{z^2}2,\qquad0<y\le1.\tag{15}$$

At large $z$ the solution decays as $e^{-z^2/2}$, as the class requires. At small $z$ it is $y=1-z+\dots$, a cusp with $s^2=\varepsilon\Delta_0/3$, in agreement with (14).

## 6. Random-bond disorder

Here $\int_0^\infty\tilde\Delta\,du=\tilde R'(0)-\tilde R'(\infty)=0$, so the previous argument leaves $\zeta$ open and we return to (9). At $u=0$ its fixed-point form is $(\varepsilon-4\zeta)\tilde R(0)=\Delta_0^2/2$. Since $\tilde R(0)>0$, this implies $\zeta<\varepsilon/4$.

Introduce a scaled function $r(t)$ and a parameter $b$ by

$$\tilde R=\frac{\Delta_0^2}{\varepsilon-2\zeta}\,r(t),\qquad t=u\sqrt{\frac{\varepsilon-2\zeta}{\Delta_0}},\qquad b=\frac{\zeta}{\varepsilon-2\zeta}.$$

Then $\zeta=\varepsilon b/(1+2b)$ and $r''(0)=-1$. The fixed-point equation becomes

$$(1-2b)\,r+b\,t\,r'+\frac12r''^2+r''=0,\tag{16}$$

with $r(0)=1/[2(1-2b)]$ and $r'(0)=0$.

At large $t$ the function decays, and we linearise (16) by dropping $r''^2/2$. The linear equation has a solution that behaves as $t^{2-1/b}$ and another that behaves as $t^{1/b-3}e^{-bt^2/2}$. The random-bond class excludes the power law. This condition selects $b$, which makes (16) a nonlinear eigenvalue problem.

For a rapidly decaying solution, integrate (16) from $0$ to $\infty$. The term $r''$ integrates to zero and $b\,t\,r'$ contributes $-b\int r\,dt$, which leaves the sum rule

$$(3b-1)\int_0^\infty r\,dt=\frac12\int_0^\infty r''^2\,dt.\tag{17}$$

A positive $r$ therefore needs $b>1/3$. Together with the earlier bound, $\varepsilon/5<\zeta<\varepsilon/4$.

To compute $b$, expand near the origin:

$$1+r''=\sum_{n\ge1}p_nt^n,\qquad r=r(0)-\frac{t^2}2+\sum_{n\ge1}\frac{p_n\,t^{n+2}}{(n+1)(n+2)}.$$

Write (16) as $\tfrac12(1+r'')^2=\tfrac12-(1-2b)r-b\,t\,r'$. The order $t^2$ gives $p_1^2=1$. We take $p_1=1$, because a covariance is largest at zero separation. The order $t^{n+1}$, for $n\ge2$, gives

$$p_n=-\frac{1+(n-1)b}{n(n+1)}\,p_{n-1}-\frac12\sum_{i=2}^{n-1}p_i\,p_{n+1-i}.\tag{18}$$

The first coefficients are $p_2=-(1+b)/6$ and $p_3=b(1+b)/72$.

We evaluate (17) in two pieces. Below a joining point $t_j$ we use the series through $p_{10}$. Above it we approximate the decaying solution by its Gaussian factor, $r=r(t_j)\,e^{-b(t^2-t_j^2)/2}$, and take the second derivative from (16):

$$r''=\sqrt{1-2(1-2b)r-2b\,t\,r'}-1.$$

The sum rule is then one equation for $b$, which we solve by the secant method from the starting values 0.355 and 0.36. With $t_j$ = 3.5 the root is $b$ = 0.357, and

**$\zeta_{\rm RB}$ = 0.2083 $\varepsilon$.**

Moving the joining point to 4 gives $\zeta_{\rm RB}/\varepsilon$ = 0.2083 again. The coefficient $p_1=1$ shows that this fixed point also has a cusp.

## 7. Periodic disorder and the Bragg glass

### The fixed point

The rescaling (8) turns the period $a$ into $ae^{-\zeta l}$. A fixed point must keep its period, so

$$\boxed{\zeta_{\rm P}=0}$$

Let $Y=\Delta_0-\tilde\Delta$, which vanishes at $u=0$ and $u=a$ and is positive between them. Equation (10) becomes

$$(YY')'=\varepsilon(\Delta_0-Y).$$

Multiply by $YY'$ and integrate from the origin, where $Y=0$:

$$\frac12(YY')^2=\varepsilon\left(\frac{\Delta_0Y^2}2-\frac{Y^3}3\right),\qquad\text{so}\qquad Y'^2=\varepsilon\Delta_0-\frac{2\varepsilon}3Y.$$

Differentiating the last relation gives $Y''=-\varepsilon/3$. The two zeros then fix $Y=\varepsilon u(a-u)/6$, and $Y'(0)^2=\varepsilon\Delta_0$ fixes $\Delta_0=\varepsilon a^2/36$. Thus

$$\tilde\Delta^*(u)=\frac{\varepsilon a^2}{36}-\frac\varepsilon6\,u(a-u),\qquad0\le u\le a,\tag{19}$$

repeated periodically. It has a cusp of slope $s=\varepsilon a/6$ at each multiple of $a$. Its average over a period is zero, as it must be for the second derivative of a periodic function. Neither the stiffness nor the initial disorder strength appears in it.

### Stability

Choose units with $a=1$, put $P=u(1-u)$, and add a small perturbation $\psi$ to (19). Linearising (10),

$$\partial_l\psi=\varepsilon\psi+\frac\varepsilon6\Big\{P\,[\psi-\psi(0)]\Big\}''.$$

Since $P'^2=1-4P$ and $P''=-2$, the right side maps $P^n$, for $n\ge1$, to

$$\varepsilon\left[1-\frac{(n+1)(2n+1)}3\right]P^n+\varepsilon\,\frac{n(n+1)}6\,P^{n-1}.$$

The map is triangular on polynomials in $P$, so its eigenvalues are the diagonal coefficients. These are $-\varepsilon,-4\varepsilon,\dots$, all negative, together with $+\varepsilon$ for a constant $\psi$.

Integrating the linearised equation over a period shows that the mean of $\psi$ grows at the rate $\varepsilon$. The eigenfunctions with negative eigenvalues therefore have zero mean. A perturbation that derives from a periodic $R$ has zero mean too, so it contains no constant mode. The fixed point is stable against all such polynomial perturbations.

### Logarithmic growth

Let $L_*$ be a length large enough that the flow has reached the fixed point (19) at $l=\ln(\Lambda L_*)$. With $\zeta=0$, equation (11) gives $G=\Delta_0/(K_Dq^D)$ for $q\ll1/L_*$. In (4), the modes with $1/|x|\ll q\ll1/L_*$ have a cosine that averages to zero, and they contribute $2\Delta_0\,dq/q$. The modes outside this window add a constant as $|x|\to\infty$. Therefore

$$\boxed{B(x)=\frac{\varepsilon a^2}{18}\ln\frac{|x|}{L_*}+\text{const}},\qquad|x|\gg L_*.\tag{20}$$

Translational order is measured by $C(x)=\overline{\cos\{2\pi[u(x)-u(0)]/a\}}$. To evaluate it we adopt a Gaussian closure as a separate premise: the displacement difference is treated as a Gaussian variable of variance $B$. Then

$$C(x)=e^{-2\pi^2B/a^2}\propto|x|^{-\eta},\qquad\eta=\frac{\pi^2\varepsilon}9.\tag{21}$$

The diffraction profile at a distance $k$ from the ordering wave vector is the Fourier transform of $C$. By scaling it is proportional to $k^{\eta-D}$, which diverges as $k\to0$ when $\eta<D$. The pinned state thus has no long-range order, since $C\to0$, yet it keeps divergent Bragg peaks. This state is the **Bragg glass**.

## 8. Numerical illustration: a charge-density wave

Consider a three-dimensional model conductor made of parallel chains, with a charge modulation proportional to $\cos(Q\cdot x+\phi)$. The phase $\phi$ plays the part of $u$, with $a=2\pi$. All parameters are assumed, so the results belong to the model and are not properties of $\mathrm{K_{0.3}MoO_3}$ or any other compound.

| Assumed parameter | Value |
|---|---|
| Phase stiffness along the chains, $c_\parallel$ | 80 meV/nm |
| Phase stiffness across the chains, $c_\perp$ | 10 meV/nm |
| Impurity density, $n_i$ | 10¹⁹ cm⁻³ |
| Pinning energy per impurity, $v$ | 20 meV |
| Cutoff length, $1/\Lambda$ | 10 nm |

We take as premises that the one-loop equations are used at $\varepsilon=1$ with $K_3$, that the flow reaches the fixed point (19) at a length $L_*$ of the order of $L_c$, and that the sample is larger than every distance considered.

**Stiffness.** Define $c=(c_\parallel c_\perp^2)^{1/3}$. Divide lengths along the chains by $\sqrt{c_\parallel/c}$ and lengths across them by $\sqrt{c_\perp/c}$. This preserves volume and brings the energy to the isotropic form (1), with $c$ = 20 meV/nm.

**Disorder.** An impurity at $x_i$ contributes the single-harmonic energy $v\cos[Q\cdot x_i+\phi(x_i)]$. For independently placed impurities, the covariance of the potential is the delta function times

$$n_iv^2\cos(Q\cdot x+\phi)\cos(Q\cdot x+\phi').$$

Averaging over the rapid phase $Q\cdot x$ gives

$$R(\phi)=R_0\cos\phi,\qquad R_0=\frac{n_iv^2}2,$$

and by premise 3 we treat the potential as Gaussian with this correlator. Then $\Delta(0)=R''''(0)=R_0$ = 2 meV²/nm³, and the initial curvature is $\sigma_0$ = 0.00253.

**Larkin length.** Equation (13) becomes

$$L_c=\frac1\Lambda+\frac{2\pi^2c^2}{3R_0}.$$

The curvature diverges at $l_c$ = 4.89, which corresponds to $L_c$ = 1330 nm. In the original coordinates this is 2650 nm along the chains and 938 nm across them. The Larkin formula (5), evaluated at $L_c$, gives a phase variance of 0.528 rad². The rescaled force variance $\tilde\Delta(0)$ starts at $\sigma_0$, reaches $\sigma_0+1/3$ = 0.336 at the Larkin scale, and tends to $\pi^2/9$ = 1.10 at the fixed point.

**Bragg-glass regime.** Far beyond $L_c$, equation (20) reads $B=(2\pi^2/9)\ln(|x|/L_c)+\text{const}$. Each decade of distance adds 5.05 rad² to the phase variance. Between $10^2L_c$ and $10^3L_c$ the Larkin formula would instead add 475 rad². Within the Gaussian closure, $\eta$ = 1.10, so each decade multiplies $C$ by 0.0801. Since $\eta<3$, the Bragg peak diverges, with the exponent $\eta-3$ = −1.90.

Doubling the impurity density halves $L_c-1/\Lambda$. It leaves the variance added per decade and the exponent $\eta$ unchanged, because both follow from the fixed point (19).